# Can a scale grow inward yet show little tracer inside?: test program

```python
"""
Result under test: inward oxygen transport along grain boundaries can build
new oxide at the metal while leaving little tracer there, because tracer in
the boundary exchanges with old oxygen in the grain walls.

Symbols: x depth below the old surface, L old scale thickness, g grain period,
delta boundary width, v inward oxygen velocity in a boundary, Db and Dl
boundary and lattice diffusivities, a tracer fraction in the boundary.
The inner layer has thickness delta*v*t/g and mean tracer fraction S, the
time mean of a(L,t). Lengths are in nm, times in s and energies in eV.
The old surface is held at a=1; L and v are constant in the main model.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import erfc

CM2_TO_NM2 = 1e14
temperature = 1173.0
potential_drop = 2.8
L = 1000.0
g = 100.0
delta = 1.0
duration = 3600.0
outer_growth = 160.0
Db = 4e-13 * CM2_TO_NM2
Dl = 1e-16 * CM2_TO_NM2
half_grain = (g - delta) / 2
kT = constants.k * temperature / constants.e
peclet = potential_drop / kT
v = Db * peclet / L
inner_growth = delta * v * duration / g
delay = L / v


def invert_laplace(transform, time, nodes=32):
    """Fixed Talbot contour for a transform that accepts one complex s."""
    r = 2 * nodes / (5 * time)
    total = 0.5 * np.exp(r * time) * transform(complex(r)).real
    for k in range(1, nodes):
        theta = k * np.pi / nodes
        cot = 1 / np.tan(theta)
        s = r * theta * (cot + 1j)
        sigma = theta + (theta * cot - 1) * cot
        total += (np.exp(time * s) * transform(s) * (1 + 1j * sigma)).real
    return r * total / nodes


def exchange_rate(s, lattice_D):
    wall = np.tanh(half_grain * np.sqrt(s / lattice_D))
    return s + 2 / delta * np.sqrt(lattice_D * s) * wall


def boundary_response(x, s, speed, boundary_D, lattice_D):
    """Laplace response to a unit inlet, and its slope at the inlet."""
    q = exchange_rate(s, lattice_D)
    root = np.sqrt(speed**2 + 4 * boundary_D * q)
    r1 = (speed + root) / (2 * boundary_D)
    r2 = (speed - root) / (2 * boundary_D)
    far = np.exp((r2 - r1) * L)
    denominator = r1 - r2 * far
    value = (r1 * np.exp(r2 * x)
             - r2 * np.exp(r2 * L + r1 * (x - L))) / denominator
    slope = r1 * r2 * (1 - far) / denominator
    return value, slope


def mean_signal(speed=v, boundary_D=Db, lattice_D=Dl):
    def transform(s):
        return boundary_response(L, s, speed, boundary_D, lattice_D)[0] / s**2
    return invert_laplace(transform, duration) / duration


def planar_fraction(x):
    """Tracer fraction averaged over boundary and grain at one depth."""
    def transform(s):
        a = boundary_response(x, s, v, Db, Dl)[0] / s
        return a * exchange_rate(s, Dl) * delta / (s * g)
    return invert_laplace(transform, duration)


def simulate_two_dimensions(nx=120, ny=70, steps=400):
    """Direct finite-volume solution in depth, wall distance and time."""
    dx = L / nx
    faces = half_grain * (np.arange(ny + 1) / ny)**2
    widths = np.r_[delta / 2, np.diff(faces)]
    positions = np.r_[0.0, (faces[:-1] + faces[1:]) / 2]
    links = Dl / np.diff(positions)
    lateral = np.zeros((ny + 1, ny + 1))
    for j, link in enumerate(links):
        lateral[j, j] -= link / widths[j]
        lateral[j, j + 1] += link / widths[j]
        lateral[j + 1, j + 1] -= link / widths[j + 1]
        lateral[j + 1, j] += link / widths[j + 1]
    axial = np.zeros((nx, nx))
    left, right = v / 2 + Db / dx, v / 2 - Db / dx
    for i in range(nx - 1):
        axial[i, i] -= left / dx
        axial[i, i + 1] -= right / dx
        axial[i + 1, i] += left / dx
        axial[i + 1, i + 1] += right / dx
    axial[0, 0] -= 2 * Db / dx**2
    axial[-1, -1] -= v / dx
    only_boundary = diags(np.r_[1.0, np.zeros(ny)])
    operator = (kron(identity(nx), csc_matrix(lateral))
                + kron(csc_matrix(axial), only_boundary)).tocsc()
    source = np.zeros(nx * (ny + 1))
    source[0] = (v + 2 * Db / dx) / dx
    dt = duration / steps
    gamma = 1 - 1 / np.sqrt(2)
    solver = splu((identity(source.size) - gamma * dt * operator).tocsc())
    field = np.zeros(source.size)
    outlet = [0.0]
    for _ in range(steps):
        k1 = solver.solve(operator @ field + source)
        middle = field + (1 - gamma) * dt * k1
        k2 = solver.solve(operator @ middle + source)
        field += dt * ((1 - gamma) * k1 + gamma * k2)
        outlet.append(field[(nx - 1) * (ny + 1)])
    outlet = np.array(outlet)
    mean = dt * np.sum((outlet[1:] + outlet[:-1]) / 2) / duration
    planes = field.reshape(nx, ny + 1) @ widths * 2 / g
    depths = (np.arange(nx) + 0.5) * dx
    return mean, outlet[-1], depths, planes, planes.sum() * dx


def variable_diffusivity_signal(exponent):
    """Db varies as exp(exponent*local potential drop/kT), at unchanged v.
    An exponent of zero selects uniform Db."""
    n = 1500
    dx = L / n
    x_face = np.arange(n) * dx
    if exponent == 0:
        diffusion = np.full(n, Db)
    else:
        start = exponent * v * L / np.expm1(exponent * peclet)
        diffusion = start + exponent * v * x_face
    distance = np.full(n, dx)
    distance[0] = dx / 2
    cell_ratio = v * distance / diffusion
    bernoulli = cell_ratio / np.expm1(cell_ratio)
    forward = diffusion / distance * (bernoulli + cell_ratio)
    backward = diffusion / distance * bernoulli

    def transform(s):
        bands = np.zeros((3, n), complex)
        bands[0, 1:] = -backward[1:] / dx
        bands[2, :-1] = -forward[1:] / dx
        bands[1] = exchange_rate(s, Dl) + backward / dx
        bands[1, :-1] += forward[1:] / dx
        bands[1, -1] += v / dx
        rhs = np.zeros(n, complex)
        rhs[0] = forward[0] / dx
        return solve_banded((1, 1), bands, rhs)[-1] / s**2
    return invert_laplace(transform, duration) / duration


# Opposed tracer fluxes on a vacancy-hopping chain test the Wagner drift.
vacancies = np.linspace(1.0, 50.0, 60)


def hopping_flux(left_value, right_value):
    size = vacancies.size
    matrix = np.zeros((size, size))
    rhs = np.zeros(size)
    matrix[0, 0] = matrix[-1, -1] = 1
    rhs[0], rhs[-1] = left_value, right_value
    for i in range(1, size - 1):
        matrix[i, i - 1] = vacancies[i]
        matrix[i, i] = -vacancies[i - 1] - vacancies[i + 1]
        matrix[i, i + 1] = vacancies[i]
    a = np.linalg.solve(matrix, rhs)
    return a[0] * vacancies[1] - a[1] * vacancies[0]


flux_ratio = hopping_flux(1, 0) / -hopping_flux(0, 1)
chain_drop = np.log(vacancies[-1] / vacancies[0])
assert abs(np.log(flux_ratio) - chain_drop) < 1e-8

# Insert the closed drift solution into both differential equations.
x, y, t, speed, width, lattice = sp.symbols("x y t v delta D", positive=True)
wall_solution = sp.erfc((y + 2 * lattice * x / (width * speed))
                        / (2 * sp.sqrt(lattice * (t - x / speed))))
wall_error = (sp.diff(wall_solution, t)
              - lattice * sp.diff(wall_solution, y, 2))
boundary_error = (sp.diff(wall_solution, t)
                  + speed * sp.diff(wall_solution, x)
                  - 2 * lattice / width * sp.diff(wall_solution, y))
for depth, wall_distance in ((1, 1), (2, 3)):
    point = {x: depth, y: wall_distance, t: 5, speed: 2,
             width: sp.Rational(3, 2), lattice: sp.Rational(2, 3)}
    assert abs(complex(sp.N(wall_error.subs(point), 30))) < 1e-14
    assert abs(complex(sp.N(boundary_error.subs(point), 30))) < 1e-14

kappa = L * np.sqrt(Dl) / (delta * v)
effective_time = duration - delay
assert effective_time > 0
z = kappa / np.sqrt(effective_time)
drift_final = erfc(z)
drift_mean = effective_time / duration * (
    (1 + 2 * z**2) * erfc(z) - 2 * z * np.exp(-z**2) / np.sqrt(np.pi))
drift_integral = quad(lambda u: erfc(kappa / np.sqrt(u)),
                      0, effective_time, epsabs=1e-10)[0] / duration
assert abs(drift_mean - drift_integral) < 1e-8

# Direct simulation against the Laplace solution.
signal = mean_signal()
final_signal = invert_laplace(
    lambda s: boundary_response(L, s, v, Db, Dl)[0] / s, duration)
sim_mean, sim_final, sim_x, sim_planes, stored = simulate_two_dimensions()
assert abs(sim_mean / signal - 1) < 0.04
assert abs(sim_final / final_signal - 1) < 0.04
for index in (30, 60, 90):
    assert abs(sim_planes[index] / planar_fraction(sim_x[index]) - 1) < 0.04

tracer_entry = delta / g * invert_laplace(
    lambda s: (v - Db * boundary_response(0, s, v, Db, Dl)[1]) / s**2,
    duration)
sim_inner_tracer = sim_mean * inner_growth
sim_below = stored + sim_inner_tracer
assert abs(sim_below / tracer_entry - 1) < 0.03
assert sim_inner_tracer < inner_growth < sim_below

# Remove wall exchange while keeping exactly the same inward growth.
no_exchange = mean_signal(lattice_D=1e-12)
mean_transit = L / v - Db / v**2 * (1 - np.exp(-peclet))
assert abs(no_exchange - (1 - mean_transit / duration)) < 1e-3
assert signal < 0.05 < no_exchange

# Independent depth discretization, then size neglected effects.
assert abs(variable_diffusivity_signal(0) / signal - 1) < 0.02
rising_signal = variable_diffusivity_signal(1 / 3)
falling_signal = variable_diffusivity_signal(-1 / 3)
end_thickness = L + inner_growth + outer_growth
slow_signal = mean_signal(speed=v * L / end_thickness)
correlation = 0.7
correlated_signal = mean_signal(boundary_D=correlation * Db)
scan_cm2 = np.array([1e-18, 1e-17, 1e-16])
scan = [mean_signal(lattice_D=D * CM2_TO_NM2) for D in scan_cm2]
assert scan[0] > scan[1] > scan[2]

inner_tracer = signal * inner_growth
true_share = inner_growth / (inner_growth + outer_growth)
apparent_share = inner_tracer / (inner_tracer + outer_growth)
lattice_length = np.sqrt(Dl * duration)
surface_uptake = (1 - delta / g) * 2 * np.sqrt(Dl * duration / np.pi)
parabolic = (end_thickness**2 - L**2) / duration
first_stage = L**2 / parabolic

print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Oxygen potential drop, rough input: {potential_drop:.2f} eV")
print(f"Potential drop / kT: {peclet:.3f}")
print(f"Old scale thickness: {L:.0f} nm")
print(f"Grain period: {g:.0f} nm; boundary width: {delta:.1f} nm")
print(f"Tracer stage: {duration:.0f} s")
print(f"Boundary diffusivity: {Db / CM2_TO_NM2:.2e} cm2/s")
print(f"Lattice diffusivity: {Dl / CM2_TO_NM2:.2e} cm2/s")
print(f"Boundary oxygen velocity: {v:.4f} nm/s")
print(f"Boundary transit delay L/v: {delay:.1f} s")
print(f"Lattice length sqrt(Dl*t): {lattice_length:.3f} nm")
print(f"Inner new oxide: {inner_growth:.3f} nm")
print(f"Outer new oxide, input: {outer_growth:.1f} nm")
print(f"Drift-only erfc argument: {z:.4f}")
print(f"Drift-only final boundary fraction: {100*drift_final:.4f} %")
print(f"Drift-only inner-layer mean: {100*drift_mean:.4f} %")
print(f"Full final boundary fraction: {100*final_signal:.4f} %")
print(f"Full inner-layer mean: {100*signal:.4f} %")
print(f"2D simulation inner-layer mean: {100*sim_mean:.4f} %")
print(f"Inner tracer-equivalent thickness: {inner_tracer:.4f} nm")
print(f"True inward growth share: {100*true_share:.3f} %")
print(f"Apparent inward tracer share: {100*apparent_share:.4f} %")
for depth in (0, 250, 500, 750, 1000):
    print(f"Old-scale planar tracer at {depth} nm: "
          f"{100*planar_fraction(depth):.4f} %")
print(f"Tracer gained below old surface: {tracer_entry:.3f} nm")
print(f"Excess from isotope exchange: {tracer_entry-inner_growth:.3f} nm")
print(f"Neglected direct lattice uptake, at most: {surface_uptake:.3f} nm")
print(f"Inner mean without wall exchange: {100*no_exchange:.3f} %")
for diffusivity, value in zip(scan_cm2, scan):
    print(f"Inner mean at Dl={diffusivity:.0e} cm2/s: {100*value:.4f} %")
print(f"Inner mean at end-of-stage velocity: {100*slow_signal:.4f} %")
print(f"Inner mean, correlation {correlation:.1f}: "
      f"{100*correlated_signal:.4f} %")
print(f"Inner mean, Db rising inward: {100*rising_signal:.4f} %")
print(f"Inner mean, Db falling inward: {100*falling_signal:.4f} %")
print(f"Final total scale thickness: {end_thickness:.2f} nm")
print(f"Implied parabolic constant: {parabolic / CM2_TO_NM2:.3e} cm2/s")
print(f"Implied first-stage time: {first_stage:.0f} s")
print(f"Hopping test one-way flux ratio: {flux_ratio:.6f}")
print("all assertions hold")
```

Running it gives:

```
Temperature: 1173 K; kT: 0.10108 eV
Oxygen potential drop, rough input: 2.80 eV
Potential drop / kT: 27.700
Old scale thickness: 1000 nm
Grain period: 100 nm; boundary width: 1.0 nm
Tracer stage: 3600 s
Boundary diffusivity: 4.00e-13 cm2/s
Lattice diffusivity: 1.00e-16 cm2/s
Boundary oxygen velocity: 1.1080 nm/s
Boundary transit delay L/v: 902.5 s
Lattice length sqrt(Dl*t): 6.000 nm
Inner new oxide: 39.889 nm
Outer new oxide, input: 160.0 nm
Drift-only erfc argument: 1.7377
Drift-only final boundary fraction: 1.3992 %
Drift-only inner-layer mean: 0.2070 %
Full final boundary fraction: 4.4836 %
Full inner-layer mean: 1.1656 %
2D simulation inner-layer mean: 1.1718 %
Inner tracer-equivalent thickness: 0.4649 nm
True inward growth share: 19.955 %
Apparent inward tracer share: 0.2897 %
Old-scale planar tracer at 0 nm: 14.5406 %
Old-scale planar tracer at 250 nm: 7.0863 %
Old-scale planar tracer at 500 nm: 2.9220 %
Old-scale planar tracer at 750 nm: 1.0047 %
Old-scale planar tracer at 1000 nm: 0.3324 %
Tracer gained below old surface: 44.680 nm
Excess from isotope exchange: 4.792 nm
Neglected direct lattice uptake, at most: 6.703 nm
Inner mean without wall exchange: 75.832 %
Inner mean at Dl=1e-18 cm2/s: 51.8620 %
Inner mean at Dl=1e-17 cm2/s: 21.7241 %
Inner mean at Dl=1e-16 cm2/s: 1.1656 %
Inner mean at end-of-stage velocity: 0.5495 %
Inner mean, correlation 0.7: 0.8384 %
Inner mean, Db rising inward: 3.0778 %
Inner mean, Db falling inward: 5.9904 %
Final total scale thickness: 1199.89 nm
Implied parabolic constant: 1.221e-12 cm2/s
Implied first-stage time: 8187 s
Hopping test one-way flux ratio: 50.000000
all assertions hold
```
